The Hertz-Knudsen ceiling on oxide growth from oxygen gas

A flat solid surface grows an oxide MₐO_b in pure oxygen gas. Far from the surface the gas is ideal, at rest, and has number density n, pressure p and temperature T; each O₂ molecule has mass m. Boltzmann's constant is k. The gas is the only source of oxygen. The question is how fast the oxide could thicken if nothing but the arrival of molecules held it back.

Growth velocity v means the rate of increase of the total oxide thickness. SI units are used in the derivation; in the example pressures are in Torr and lengths mostly in nm. Until part (e), the molecules travelling towards the surface are assumed to have the same velocity distribution as in the undisturbed gas.

**(a) How many molecules strike unit area of the surface per unit time, in terms of n, T and m?**

Let w be the velocity component towards the surface. In a gas at rest its distribution is the one-dimensional Maxwell distribution,

f(w) = √(m/(2πkT)) exp(−mw²/(2kT)).

Take a short time dt and an area A. A molecule with component w > 0 arrives within dt if it starts closer to the surface than w dt. Motion parallel to the surface tilts the column from which such molecules come, but leaves its volume, A w dt, unchanged. The number arriving with components between w and w + dw is therefore n f(w) dw · A w dt. Division by A dt and summation over all approaching molecules gives the flux

J = n ∫₀^∞ w f(w) dw.

With β = m/(2kT), the integral of w exp(−βw²) from 0 to ∞ is 1/(2β) = kT/m. Hence

J = n √(m/(2πkT)) · kT/m = n √(kT/(2πm)).

The mean speed c̄ puts this in a form that is easy to read. The distribution of speeds c is 4πc²(β/π)^(3/2) exp(−βc²), and the integral of c³ exp(−βc²) from 0 to ∞ is 1/(2β²), so that

c̄ = 4π(β/π)^(3/2)/(2β²) = 2/√(πβ) = √(8kT/(πm)).

The ratio J/(n c̄) is √(1/16), and thus

J = n c̄/4.

One factor 1/2 arises because half the molecules move away from the surface. The other is the average of the direction cosine over the approaching half.

**(b) Express the flux through the pressure. Which pressure is meant if the surface absorbs the molecules?**

Pressure is the momentum given per unit time to unit area of a reflecting wall. Each molecule reverses its normal momentum and delivers 2mw, so

p = n ∫₀^∞ 2mw · w f(w) dw.

The integral of w² f(w) over all w is kT/m, and by symmetry the positive half contributes kT/(2m). Therefore p = 2mn · kT/(2m) = nkT. Substitution of n = p/(kT) into the result of (a) gives

J = [p/(kT)] √(kT/(2πm)) = p/√(2πmkT).

This is the Hertz-Knudsen flux. An absorbing surface receives mw instead of 2mw per molecule, so the force on unit area of it is p/2. The p in the formula is the pressure of the undisturbed gas, not the force on the reacting surface.

At fixed pressure J falls as T^(−1/2): hotter molecules are faster, but there are fewer of them, and the second effect is stronger. At fixed density J rises as T^(1/2).

**(c) Convert the flux to a growth velocity, and show that it is an upper bound under the stated conditions.**

Let Ω be the oxide volume per formula unit MₐO_b. One O₂ molecule brings two oxygen atoms and a formula unit needs b of them, so one molecule makes 2/b formula units, of total volume 2Ω/b. If J_r molecules per unit area and time react and remain in the oxide, the volume added per unit area and time is

v = (2Ω/b) J_r.

Of the arriving molecules some may return to the gas, at a rate J_back, and some of the oxygen may leave as a volatile oxide or dissolve in the metal, at a total rate J_loss counted in O₂ molecules. In steady state

J_r = J − J_back − J_loss.

Neither of the subtracted rates is negative and there is no other oxygen source, so J_r ≤ J. Thus

v ≤ v_max = (2Ω/b) p/√(2πmkT).

Equality holds when every molecule reacts and all its oxygen stays in the oxide. For SiO₂, b = 2 and v_max = ΩJ.

The metal consumed also occupies volume. If Ω_M is its volume per atom, an oxide thickness h uses up a metal thickness h aΩ_M/Ω. When all expansion is along the surface normal, the outer surface advances only by the difference, at the velocity v(1 − aΩ_M/Ω). The bound refers to v, not to this smaller velocity.

Temperature enters v_max through the gas alone. There is no activation energy, because by assumption no reaction or diffusion step has to be waited for.

**(d) A silicon coupon 10 mm in diameter has both faces exposed to pure O₂ at 10⁻³ Torr and 1100 K. Find the ceiling, the time for one oxide layer, and the oxygen feed needed.**

The conditions are those of low-pressure dry oxidation. The molecular mass is 5.3134 × 10⁻²⁶ kg. The gas law gives n = 8.779 × 10¹² cm⁻³, and the mean speed is 853.1 m/s = 8.531 × 10⁴ cm/s. Therefore

J = (8.779 × 10¹² × 8.531 × 10⁴)/4 = 1.872 × 10¹⁷ cm⁻² s⁻¹.

A direct count tests this flux. Two million molecules were placed at random heights in a column and given random Maxwell velocities, and those that reached the surface in a fixed time were counted. The result was 1.871 × 10¹⁷ cm⁻² s⁻¹. About 10⁵ molecules arrived, so the expected statistical error is about 0.3 percent; the actual difference is smaller.

With a molar mass of 60.083 g/mol and a rough density of 2.20 g/cm³, Ω = 0.04535 nm³. Since 1 cm² = 10¹⁴ nm², the flux is 1872 nm⁻² s⁻¹, and

v_max = 0.04535 nm³ × 1872 nm⁻² s⁻¹ ≈ 85 nm/s ≈ 5.1 μm/min.

The density limits this to about two figures. The silicon consumed is 0.441 of the oxide thickness, so the outer surface would advance at 0.559 × 85 ≈ 47 nm/s.

Take Ω^(1/3) = 0.357 nm as the thickness of one layer. At the ceiling it forms in 0.357/84.91 s = 4.2 ms.

The two faces have a total area of 2π(0.5 cm)² = 1.57 cm²; the rim is neglected. They would take up 1.872 × 10¹⁷ × 1.57 = 2.94 × 10¹⁷ molecules per second, which is a feed of 0.66 sccm (standard cubic centimetres per minute). With a smaller feed the pressure around the coupon could not be held at 10⁻³ Torr while every molecule reacted.

**(e) When is the incoming gas really undisturbed? Can a dense gas exceed the ceiling?**

An absorbing surface sends no molecules back. In a chamber much larger than the sample, few of the missing molecules would have come back from the walls. Their absence then matters to the incoming ones only if these would have collided with them, so the mean free path λ must be compared with the sample size.

Treat molecules as spheres of diameter d. Two of them collide when their centres come within d, so the collision rate of one molecule is nπd² times the mean relative speed. The difference of two independent Maxwell velocities is again Gaussian, with twice the variance in each component, so the mean relative speed is √2 c̄. Dividing c̄ by the collision rate gives

λ = 1/(√2 πd²n) = kT/(√2 πd²p).

With the rough value d = 0.36 nm, λ = 198 mm. The coupon diameter is 0.051 of this. In undisturbed gas about 5 percent of the arriving molecules would therefore have collided within the last 10 mm of their path, and a correction to J of at most a few percent is a reasonable estimate. Neither its sign nor its exact size is calculated here.

One effect of the missing molecules is a mean drift of the gas towards the surface. To see how drift alone acts, consider a gas that drifts towards the surface at velocity u. Define c₀ = √(2kT/m) and s = u/c₀, and write w = u + c₀y. The flux is

J_u = (n/√π) ∫₋ₛ^∞ (u + c₀y) exp(−y²) dy.

The integral of exp(−y²) from −s to ∞ is (√π/2)(1 + erf s), and that of y exp(−y²) is exp(−s²)/2. For gas at rest the flux is nc₀/(2√π), so

J_u/J = exp(−s²) + √π s(1 + erf s).

The derivative of the right side with respect to s is √π(1 + erf s), because the two terms in s exp(−s²) cancel. It is positive: at given local density and temperature, drift towards the surface raises the flux.

In a dense gas the drift is fed by expansion, which also lowers n and T. Consider steady, frictionless, adiabatic flow from a reservoir with density n₀ and temperature T₀, with τ = T/T₀ and heat-capacity ratio γ. Conservation of energy and the adiabatic law give

u² = [2γ/(γ − 1)] (kT₀/m)(1 − τ),  n = n₀ τ^(1/(γ−1)).

The flux nu is largest where τ^(2/(γ−1))(1 − τ) is largest. Setting the derivative to zero gives 2(1 − τ)/(γ − 1) = τ, or τ = 2/(γ + 1). Then 1 − τ = (γ − 1)τ/2, so u² = γkT/m: the gas moves at the local speed of sound. The maximum flux is

nu = n₀ √(γkT₀/m) [2/(γ + 1)]^((γ+1)/(2(γ−1))).

Division by the Hertz-Knudsen flux of the reservoir, n₀√(kT₀/(2πm)), leaves

√(2πγ) [2/(γ + 1)]^((γ+1)/(2(γ−1))) = 1.716 for γ = 1.4.

This γ counts translation and rotation but no vibration. In this ideal-fluid estimate, a small, fully absorbing body in a dense pure gas can thus draw in about 1.7 times the flux calculated from the reservoir pressure. The Hertz-Knudsen value is a bound for a gas that the surface leaves undisturbed, and not for every gas.

Atmospheric pressure shows the difference. At 760 Torr and the same temperature, p is 7.6 × 10⁵ times larger. The formula would give about 6.5 cm/s, but λ would be only 0.26 μm, far below the coupon size. The 6.5 cm/s is then a scale and not a strict ceiling. If an inert gas is present, oxygen must also diffuse through it to the surface, and the supply can fall well below the formula.

**(f) Now let a film of thickness x cover the surface. How does the velocity depend on it, and what does "no diffusion barrier" require?**

Let C₀ and C_i be the concentrations of dissolved O₂ at the outer and inner faces of the film, and C* the solubility in equilibrium with the gas. A fraction α of the arriving molecules enters the film. For a dilute solution the escape rate is proportional to C₀, and at C₀ = C* it must balance the entry rate αJ. The net entry is therefore αJ(1 − C₀/C*).

Inside the film the molecules diffuse with diffusivity D, and at the inner face they react at the rate k_s C_i. In steady state all three fluxes equal the same J_r:

J_r = αJ(1 − C₀/C*) = D(C₀ − C_i)/x = k_s C_i.

Solve each for a concentration difference:

C* − C₀ = J_r C*/(αJ),  C₀ − C_i = J_r x/D,  C_i = J_r/k_s.

The left sides add up to C*. Dividing the sum by J_r C*/J gives

J/J_r = 1/α + Jx/(DC*) + J/(k_s C*).

Since v is proportional to J_r, the left side is also v_max/v. The first term is at least 1 and the others are not negative, so v ≤ v_max again. The ceiling is approached when α = 1 and both Jx/(DC*) and J/(k_s C*) are much smaller than 1. A thin film is not enough: the reaction must also be fast.

For SiO₂ the two barrier terms follow from ordinary growth constants. If diffusion alone limits growth, dx/dt = ΩDC*/x, which integrates to x² = Bt with B = 2ΩDC*. If the interface reaction alone limits it, the velocity is v_lin = Ωk_s C*. With v_max = ΩJ,

v_max/v = 1/α + 2v_max x/B + v_max/v_lin.

Rough values for dry oxidation near 1100 K at 760 Torr are B = 0.002 μm²/h and v_lin = 0.004 μm/h; the latter is for the (111) face, and the (100) face is slower, at about 0.0025 μm/h. Assume that both are proportional to pressure, as they are when C* is. At 10⁻³ Torr they are smaller by the factor 7.6 × 10⁵:

B ≈ 7 × 10⁻⁷ nm²/s,  v_lin ≈ 1.5 × 10⁻⁹ nm/s.

For x = 1 nm and α = 1 the diffusion term is 2 × 1 × 85/(7 × 10⁻⁷) ≈ 2 × 10⁸. The reaction term is 85/(1.5 × 10⁻⁹) ≈ 6 × 10¹⁰. The latter is larger by the factor B/(2x v_lin) = 250, so in this model the interface reaction controls growth, at about 10⁻⁹ nm/s, or 2 × 10⁻¹¹ of the ceiling.

The diffusion term would equal 1 at x = B/(2v_max) ≈ 4 × 10⁻⁹ nm. This is far smaller than an atom, so it is not the thickness of any real film. It means that, with these constants, no film thick enough to be described by diffusion satisfies the no-barrier condition. Higher pressure does not help in this model, because J, B and v_lin all rise in proportion and the two terms stay the same.

**(g) Which other effects matter in the example, and how does the ceiling compare with real oxidation?**

*Gauge temperature.* Suppose the pressure is read at 300 K, in a chamber joined to the hot zone by an opening much smaller than the mean free path. With no net flow, the Hertz-Knudsen fluxes through the opening balance, so p_g/√T_g = p/√T, where g marks the gauge. If the reading is 10⁻³ Torr, the flux at the coupon is √(1100/300) = 1.915 times the value in (d), and the ceiling is about 160 nm/s. This factor holds only if the oxygen feed does not pass through the opening. If it does, and the coupon absorbs every molecule, the balance between an opening of area A_o and the coupon area A_c is A_o(J_g − J) = A_c J, so J = J_g A_o/(A_o + A_c). For an opening 5 mm in diameter, A_o = 0.196 cm² against A_c = 1.57 cm², and the flux drops by a factor of 9, which outweighs the temperature factor.

*Reaction heat.* With roughly 9 eV released per O₂, growth at the ceiling heats each face with 0.27 W/cm². For walls at 1100 K and a rough emissivity of 0.7, the radiation balance 0.7σ(T_s⁴ − T⁴) = 0.27 W/cm², with σ the Stefan-Boltzmann constant, puts the surface temperature T_s 13 K above the walls. In a nearly collisionless gas this hardly changes J, which is set by the temperature of the arriving molecules.

*Loss as SiO.* At low enough pressure hot silicon forms volatile SiO instead of a film. Near 1100 K the limit is roughly 10⁻⁵ Torr. At that limit the escaping SiO can carry away about all the oxygen that arrives. If its escape rate stays the same at 10⁻³ Torr, it removes a share of about 10⁻⁵/10⁻³ = 0.01 of the arriving oxygen, and growth at the ceiling falls by about 1 percent. This figure does not carry over to the film-limited growth of (f): 0.01 × 85 ≈ 0.85 nm/s is far above 10⁻⁹ nm/s, so the estimate in (f) presumes a closed film that suppresses the escape of SiO. Below the limit the ceiling still holds as an inequality, but no oxide grows.

*Surface motion.* The surface moves towards the gas at 47 nm/s. For small s the drift factor of (e) is 1 + √π s, and the gain in flux is 1.1 × 10⁻¹⁰.

In real dry oxidation the assumption that fails by far the most is the absence of a barrier. Even bare silicon does not capture every O₂ molecule; a capture probability of 0.1, taken as an illustration, would lower 85 nm/s to 8.5 nm/s. Once a film exists, the estimate in (f) puts growth some eleven orders of magnitude below the ceiling. That estimate is itself rough, since the first tens of nanometres of dry oxide grow faster than the linear-parabolic law predicts, and the linear constant depends on pressure less than proportionally. If it varied as p^0.7, for example, v_lin at 10⁻³ Torr would be larger by (7.6 × 10⁵)^0.3 ≈ 60, which would reduce the gap to about nine orders. Constants taken from growth at 760 Torr do not fix the rate of a 1 nm film at 10⁻³ Torr, so neither figure is a prediction for a real film.

The ceiling is therefore not a forecast of furnace growth. Under the conditions of (e) it serves as a test of a claimed rate: an oxide that thickened faster than v_max would need another source of oxygen, or a pressure, gas temperature, oxide composition or oxide density different from the one assumed. An oxygen-poor film, for example, gains more volume per O₂ molecule than SiO₂ of the same density. If p is the pressure of pure O₂ actually held at the sample, with no inert gas and no shortage of feed, and if little oxygen leaves as a volatile oxide or dissolves in the metal, a rate far below v_max shows that arrival from the gas is not the limiting step, but does not tell which later step is. The computed values are collected in the numerical output.

Numbers as computed

```
INPUTS
O2 pressure                     1.0e-03 Torr
gas temperature                 1100 K
O2 molar mass                   31.998 g/mol
SiO2 molar mass                 60.083 g/mol
SiO2 density (rough)            2.20 g/cm3
Si density (rough)              2.33 g/cm3
coupon diameter                 10 mm
CEILING
O2 molecular mass               5.3134e-26 kg
gas number density              8.779e+12 1/cm3
mean molecular speed            853.1 m/s
flux, formula                   1.8724e+17 1/(cm2 s)
flux, speed-angle integral      1.8724e+17 1/(cm2 s)
flux, random counting           1.8713e+17 1/(cm2 s)
volume per SiO2 unit            0.04535 nm3
v_max                           84.91 nm/s
v_max converted                 5.09 um/min
Si consumed / oxide thickness   0.441
outer surface advance           47.44 nm/s
one-layer thickness             0.357 nm
time for one layer              4.20 ms
O2 uptake, both faces           2.941e+17 1/s
O2 feed needed                  0.66 sccm
VALIDITY AND NEGLECTED EFFECTS
O2 collision diameter (rough)   0.36 nm
mean free path                  198 mm
coupon diameter / free path     0.051
sonic flux / ceiling flux       1.716 (gamma 1.4)
flux gain by surface motion     1.1e-10
gauge temperature, if cold      300 K
flux factor for cold gauge      1.915
reaction heat per O2 (rough)    9 eV
heat flux at ceiling            0.27 W/cm2
emissivity (rough)              0.7
surface heating at ceiling      13 K
active-oxidation limit (rough)  1e-05 Torr
oxygen share lost as SiO        0.01
FILM BARRIER, ROUGH
parabolic constant, 760 Torr    0.002 um2/h
linear constant, 760 Torr       0.004 um/h
film thickness                  1 nm
thickness where term is 1       4e-09 nm
diffusion term                  2e+08
interface reaction term         6e+10
growth with film                1e-09 nm/s
growth with film / v_max        2e-11
```
